Thermal Inverse Susceptibility at a Ferroelectric Quantum Critical Point

**The model.** A cubic crystal has a soft polar mode, described by a three-component polarization field P(r,t). Its potential energy density is

(A/2) P·P + (c/2)(∇P)² + (b/4)(P·P)² − E·P,

with b > 0, and its kinetic energy density is (μ/2)(∂P/∂t)². Here E is the macroscopic electric field, so the static susceptibility obeys P = ε₀χE for small uniform fields. Write α = 1/(ε₀χ). The quartic term is taken as isotropic, and damping and disorder are left out. The parameter A, which pressure or composition can change, is tuned so that α = 0 at zero temperature: this is the quantum critical point. The task is to find how 1/χ grows when the crystal is warmed.

**(a) To first order in b, how do fluctuations of P change α? Use the fact that dipolar forces leave only transverse modes soft.**

Split the polarization into a static mean and a fluctuation, P = M + p, with ⟨p⟩ = 0. In a uniform static state the average force balance is

A Mᵢ + b⟨(P·P)Pᵢ⟩ = Eᵢ.

Expand the cubic term and keep terms up to first order in M:

(P·P)Pᵢ → (p·p)pᵢ + (p·p)Mᵢ + 2(M·p)pᵢ.

The average of (p·p)pᵢ vanishes for Gaussian fluctuations; its non-Gaussian part is itself of order b, so it enters the balance at order b². For the same reason the other averages may be taken in the harmonic theory, where they do not depend on M. Hence Eᵢ = Σⱼ αᵢⱼMⱼ with

αᵢⱼ = A δᵢⱼ + b(δᵢⱼ⟨p·p⟩ + 2⟨pᵢpⱼ⟩).

For n components with equal, independent fluctuations S, this gives α = A + (n+2)bS. A test of this rule uses a two-component quantum oscillator with k_BT = ħω and unit mass, frequency and ħ. There S = ½coth(½), and the predicted shift per unit b is 4S = 4.3279. Exact diagonalization in a small field, extrapolated to small b, gives 4.3274.

In the crystal, a longitudinal wave (p parallel to its wavevector q) creates a depolarizing field that stiffens it. Transverse waves create none and remain soft. If each transverse branch contributes a mean square S, then

⟨pᵢpⱼ⟩ = S × average over directions of (δᵢⱼ − q̂ᵢq̂ⱼ).

By cubic symmetry this average is a multiple of δᵢⱼ. Its trace is 3 − 1 = 2, so it equals (2/3)δᵢⱼ. Therefore ⟨p·p⟩ = 2S, and

α = A + b(2S + (4/3)S) = A + (10/3) b S.

The stiff longitudinal branch adds a nearly constant zero-point term, which is absorbed in A.

**(b) Express S through the mode frequencies, and isolate the part that warms the critical crystal.**

Write p(r) = V^(−1/2) Σ p_q exp(iq·r). The quartic force is local, so to first order in b it shifts A to α for a transverse wave of any wavevector, just as for a uniform polarization. The shifted value must be used here, because A alone is negative at the critical point. Each transverse amplitude is then treated as an oscillator with inertia μ and stiffness α + cq², so

ω² = Ω² + v²q², Ω² = α/μ, v² = c/μ.

The mean square of a quantum oscillator is [ħ/(2μω)] coth(ħω/2k_BT). Summing over wavevectors,

S = ∫ d³q/(2π)³ [ħ/(2μω)] coth(ħω/2k_BT).

Since coth(z/2) = 1 + 2/(e^z − 1), this separates into a zero-point part and a thermal part,

S_T = ∫ d³q/(2π)³ (ħ/μω) n(ω), n(ω) = 1/(exp(ħω/k_BT) − 1).

At T = 0 the critical spectrum is ω = vq, and tuning makes A cancel the zero-point contribution of that spectrum. At T > 0 what remains, to leading order, is

α(T) = (10/3) b S_T.

The small change of the zero-point part caused by the new gap Ω is postponed to part (e).

**(c) Evaluate S_T for the linear dispersion and find 1/χ. Why does this power of T appear?**

With ω = vq and d³q = 4πq²dq,

S_T = [1/(2π²)] ∫₀^∞ q² [ħ/(μvq)] n(vq) dq = [ħ/(2π²μv)] ∫₀^∞ q n(vq) dq.

Substitute x = ħvq/k_BT, so that q dq = (k_BT/ħv)² x dx:

S_T = [(k_BT)²/(2π²ħμv³)] ∫₀^∞ x/(eˣ − 1) dx.

Expanding 1/(eˣ − 1) = Σₘ e^(−mx) gives the integral as Σₘ 1/m² = π²/6. Thus

S_T = (k_BT)²/(12ħμv³),

1/χ = ε₀α = ε₀ (10/3) b (k_BT)²/(12ħμv³).

The inverse susceptibility grows as T². Without dipolar forces, 10/3 is replaced by n + 2.

The two powers of T have distinct origins. A classical mode has mean square k_BT/(μv²q²), which supplies one power. Only modes up to about q_T = k_BT/ħv are thermally excited, and ∫q²dq/q² up to q_T is q_T, which supplies the other. If k_BT instead exceeds all mode energies, the cutoff is a fixed wavevector Λ of the order of the zone boundary. As long as the gap Ω stays well below vΛ, S ≈ k_BTΛ/(2π²μv²), and the fluctuation shift is linear in T, as in a Curie–Weiss law. The gap reduces S by a fraction of about πΩ/(2vΛ), first order in Ω, so even a modest gap lowers the slope and bends the line downward.

The T² law was tested on a simple-cubic lattice, whose dispersion is linear only at small q. Between k_BT = 0.01 and 0.02, in units of ħv divided by the lattice constant, the thermal sum grows with the power 2.0002.

**(d) The warmed crystal has a gap. Does it spoil the T² law?**

Put the gap back into the thermal integral. Let y = ħΩ/k_BT and ε = √(x² + y²). Then

S_T = [(k_BT)²/(2π²ħμv³)] F(y), F(y) = ∫₀^∞ x² dx/[ε(e^ε − 1)].

Since α = μΩ² = μ(k_BT)²y²/ħ², the equation α = (10/3)bS_T becomes

y² = G F(y), G = (10/3) b ħ/(2π²μ²v³).

Temperature has dropped out. The solution y is a number fixed by G, so within this equation α ∝ T² still holds, and only the coefficient changes.

For small y the largest change in F comes from small x, where 1/[ε(e^ε − 1)] ≈ 1/ε²:

F(0) − F(y) ≈ ∫₀^∞ [1 − x²/(x² + y²)] dx = ∫₀^∞ y²/(x² + y²) dx = πy/2.

With y₀² = Gπ²/6, the gap equation reads

y² ≈ y₀² − (πG/2)y = y₀²(1 − 3y/π).

The first relative correction to α is therefore −3y₀/π. It is proportional to √b, not b, because the softest modes respond most strongly to the gap. Beyond this correction the gap equation is an approximation, since it omits correlations of order b².

**(e) Where does the neglected logarithm come from?**

The gap also changes the zero-point part of S. In units ħ = v = μ = 1, with gap Δ, that change is

[1/(4π²)] ∫ q² [1/√(q² + Δ²) − 1/q] dq.

For q ≫ Δ the bracket is −Δ²/(2q³), so the region between Δ and a microscopic cutoff Λ gives

−[Δ²/(8π²)] ln(Λ/Δ).

On the lattice, this change divided by Δ² shifts by −0.02916 when Δ falls from 10⁻² to 10⁻³, in agreement with −ln10/(8π²).

In the gap equation, where S is multiplied by 2π²G/T² (with k_B = 1), this term becomes −G(y²/4) ln(Λ/Δ). The thermal part holds a partly cancelling term. The next term of 1/[ε(e^ε − 1)] after 1/ε² is −1/(2ε), which for y < x < 1 contributes +(y²/4) ln(1/y) to F. Because Δ = yT, the sum is −G(y²/4) ln(Λ/T), and

y²[1 + (G/4) ln(Λ/T)] ≈ G(π²/6 − πy/2),

up to constants beside the logarithm. The bracket grows slowly on cooling, so 1/χ falls slightly faster than T². The leading coefficient requires both y₀ ≪ 1 and (G/4) ln(Λ/T) ≪ 1. The power is less sensitive: because the bracket varies only logarithmically, the power given by this equation exceeds 2 by at most about G/4.

The logarithm does not require dipolar forces. It arises because three space dimensions and imaginary time make four, where the quartic coupling G is dimensionless. In the gap equation for a cubic crystal, dipolar forces change only its coefficient, through the factor 10/3 in G. The coefficient found here is that of the gap equation; correlations of order b² add further logarithms.

The complete lattice gap equation, zero-point change included, was solved for G = 10⁻⁴ at k_BT = 0.02 lattice units. Its α is 0.98793 of the leading law, against 1 − 3y₀/π = 0.98775.

**(f) What happens in a crystal that is not quite critical, and in one with a single polar axis?**

*Residual gap.* Suppose a gap Ω₀ remains at T = 0, with y = ħΩ₀/k_BT ≫ 1. Then ε ≈ y + x²/(2y), and

F(y) ≈ (e^(−y)/y) ∫₀^∞ x² e^(−x²/2y) dx = √(πy/2) e^(−y).

The thermal growth is exponentially weak. Already at y = 5, F is 1.2 % of F(0). The T² law thus needs k_BT well above ħΩ₀.

*Single polar axis.* Now only P_z is soft, and a wave at angle θ to the axis has

ω² = v²q² + ω_L² cos²θ.

Here dipolar forces alter the power itself. With s = cosθ and λ = ħω_L/k_BT, the angular average replaces F(0) by

∫₀¹ F(λs) ds ≈ (1/λ) ∫₀^∞ F(y) dy for λ ≫ 1.

Use polar coordinates x = r cosφ, y = r sinφ, so that ε = r:

∫₀^∞ F dy = ∫₀^{π/2} cos²φ dφ ∫₀^∞ r²/(e^r − 1) dr = (π/4)·2ζ(3) = πζ(3)/2.

At λ = 50, direct integration and πζ(3)/(2λ) both give 0.037764. With n + 2 = 3 for one component,

α = 3b × [(k_BT)²/(2π²ħμv³)] × πζ(3)k_BT/(2ħω_L) = 3ζ(3) b (k_BT)³/(4πħ²μv³ω_L).

Most thermally excited waves lie within an angle of order k_BT/ħω_L of the plane normal to the axis. That restriction supplies the third power of T.

**(g) Estimate 1/χ between 5 and 20 K for round parameters in the rough regime of quantum-paraelectric perovskite oxides, and judge the leading law.**

Take v = 8.0 km/s, b = 6.0×10⁻⁵ (MV/cm)/(µC/cm²)³, lattice constant 0.39 nm, and ħΩ_p = 170 meV, where Ω_p² = 1/(ε₀μ). This last definition gives a convenient form,

1/χ = ε₀μΩ² = (Ω/Ω_p)² = (y k_BT/ħΩ_p)².

In SI units b = 6.0×10⁹ V m⁵/C³ and μ = 1.693×10⁻¹⁸ J s² m/C². The coupling is

G = (10/3)(6.0×10⁹)(1.055×10⁻³⁴)/[2π²(1.693×10⁻¹⁸)²(8.0×10³)³] = 0.073.

Hence y₀ = √(0.0728 × 1.645) = 0.346. At 10 K, k_BT = 0.862 meV, and the leading law gives

1/χ = (0.346 × 0.862/170)² = 3.1×10⁻⁶.

The thermal polarization of one transverse branch is then √S_T = 0.42 µC/cm².

The first correction, 3y₀/π = 0.33, is not small. Solving y² = GF(y) gives y = 0.302, which lowers the coefficient to 0.76 of its leading value. The lattice gap equation adds the zero-point change and the dispersion of a model simple-cubic lattice. The values of 1/χ are:

- 5 K: leading 7.7×10⁻⁷, thermal gap equation 5.9×10⁻⁷, lattice 5.3×10⁻⁷
- 10 K: leading 3.1×10⁻⁶, thermal gap equation 2.3×10⁻⁶, lattice 2.1×10⁻⁶
- 20 K: leading 1.23×10⁻⁵, thermal gap equation 9.4×10⁻⁶, lattice 8.7×10⁻⁶

At 10 K the lattice result corresponds to χ ≈ 4.7×10⁵ and a soft-mode gap of 0.25 meV. It lies 9 % below the thermal gap equation. Lattice dispersion alone raises the gapless thermal sum by 0.2 %, so the reduction comes from the zero-point change, including the constant beside its logarithm. Between 5 and 20 K the lattice result has an average power of 2.02. Both the logarithm and the dispersion, whose effect grows to 0.8 % at 20 K, push the power above 2. Within the gap equation, the power is thus far more robust than the coefficient, which the leading law overestimates by about 44 % at 10 K relative to the lattice result.

Other omissions can be sized.

*Longitudinal branch.* With a high-frequency permittivity of 5, its energy is 170/√5 = 76 meV. Its thermal weight at 20 K is of order 10⁻¹⁹ of that of a gapless branch.

*Thermal expansion.* Take a sound velocity of 5 km/s, a bulk modulus of 180 GPa, a Grüneisen parameter of 2 and an electrostrictive energy density gP² × strain with g = 10¹⁰ J m/C². Acoustic waves then produce a thermal strain of 2.7×10⁻⁸ at 10 K, the value listed in the output. It shifts α by 2g × strain, about 0.2 % of the lattice value. The soft mode itself strains the crystal more. Minimizing gP² × strain + (B/2) × strain², with B the bulk modulus, gives a thermal strain −g⟨p·p⟩/B = −2gS_T/B, about −1.9×10⁻⁶ at 10 K with the leading S_T. This strain is a contraction because g was taken positive; in perovskites, which commonly expand when polarized, g is negative and the strain is positive. For either sign, α shifts by −4g²S_T/B. Relative to the leading (10/3)bS_T its size is 6g²/(5Bb) = 11 %, if b is the coefficient at fixed strain. Being proportional to S_T, this shift changes the coefficient but not the power of T. It counts only uniform strain. Strain waves, which couple to the static polarization through 2g(M·p) × strain, can give a further shift of similar size, which is not included here.

*Correlations of order b².* These are also appreciable. The cubic force b(p·p)pᵢ at two points can be joined by three correlation functions in 2n + 4 ways. For static fluctuations each function is k_BT/(4πμv²r), so

δα ≈ −(b²/k_BT)(2n + 4) ∫ 4πr² [k_BT/(4πμv²r)]³ dr = −[(2n + 4)b²(k_BT)²/(16π²μ³v⁶)] × logarithm.

The logarithm is that of the ratio of the largest to the smallest distance. For n = 3 with isotropic correlations, the prefactor is 13 % of the self-consistent α. The transverse modes of this crystal have instead the correlation function [k_BT/(4πμv²r)] Aᵢⱼ with Aᵢⱼ = (δᵢⱼ + r̂ᵢr̂ⱼ)/2, whose eigenvalues are 1, ½, ½. The count 2n + 4 then becomes (2/3)(tr A · tr A² + 2 tr A³) = 11/3, and the prefactor is about 5 %. This logarithm has not been evaluated, and terms that combine thermal with zero-point fluctuations, which bring a logarithm of their own, are left out. Counting contractions, that logarithm has the same sign as the one kept in part (e) and is 6/(n + 2) times as large for isotropic modes and about equally large for transverse modes. It therefore roughly doubles both the logarithmic reduction of the coefficient and the logarithmic excess of the power over 2. The numerical coefficient is uncertain at the level of 10 % or more.

**Comparison with real crystals.** Quantum-paraelectric perovskites have low-temperature permittivities ranging from a few hundred to a few times 10⁴, far below the 4.7×10⁵ found here. One assumption they clearly break is exact tuning. A permittivity of 10⁴ at T = 0 means 1/χ = 10⁻⁴, some fifty times the lattice value at 10 K, and a residual gap of 170 × √(10⁻⁴) = 1.7 meV. That is twice k_BT at 10 K, so by part (f) such a crystal is outside the T² regime there. For the T² law to appear near 10 K in this model, pressure, strain or substitution must bring the crystal much closer to the critical point; substitution also brings disorder, which this model omits. Without such tuning, warming alone need not reveal a range where 1/χ itself is proportional to T². For a residual gap of 1.7 meV, k_BT = 5ħΩ₀ is already 8.5 meV, comparable with ħv divided by the lattice constant, 13.5 meV, so the excited modes are no longer confined to the linear part of the dispersion. A constant plus a roughly quadratic rise can still appear in such a crystal, and the measured inverse permittivity of untuned SrTiO₃ and KTaO₃ is commonly fitted in that form over some tens of kelvin. The figures above show the size of the thermal term for the chosen parameters; they do not predict the permittivity of a particular crystal. Most of the values quoted are listed in the numerical output below.

Table of computed values

```
INPUTS (round, rough perovskite regime)
soft-mode velocity v = 8.0 km/s
hbar Omega_p = 170 meV
b = 6.0e-05 (MV/cm)/(uC/cm2)^3
lattice constant = 0.39 nm
high-frequency permittivity = 5.0 (dimensionless)
TESTS
oscillator shift/b, diagonalization = 4.3274
oscillator shift/b, formula = 4.3279
mean curvature factor, transverse modes = 3.33333
F(0) by quadrature = 1.644934
lattice thermal sum, power of T = 2.00021
zero-point log slope per decade = -0.029163
weak-coupling test: G = 1e-04, y0 = 0.01283
  lattice alpha / leading alpha = 0.98793
  1 - 3 y0/pi = 0.98775
uniaxial angular integral at lambda = 50: 0.037764
  pi zeta(3)/(2 lambda) = 0.037764
EXAMPLE
mu = 1.6931e-18 J s^2 m/C^2
coupling G = 0.07280
y0 (leading) = 0.3461; y (thermal self-consistent) = 0.3021
first relative correction 3 y0/pi = 0.330
thermal/leading coefficient ratio = 0.7622
thermal rms P per branch at 10 K = 0.4168 uC/cm2
leading slope of 1/chi = 3.0770e-08 K^-2
T = 5 K: 1/chi leading 7.693e-07, thermal 5.863e-07, lattice 5.279e-07
  kB T = 0.4309 meV; lattice-model gap = 0.1235 meV
T = 10 K: 1/chi leading 3.077e-06, thermal 2.345e-06, lattice 2.137e-06
  kB T = 0.8617 meV; lattice-model gap = 0.2485 meV
T = 20 K: 1/chi leading 1.231e-05, thermal 9.381e-06, lattice 8.696e-06
  kB T = 1.7235 meV; lattice-model gap = 0.5013 meV
chi at 10 K: leading 3.250e+05, lattice 4.680e+05
lattice-model power of T, 5 to 20 K = 2.0211
relative shift on doubling the grid step = 1.4e-13
NEGLECTED EFFECTS
lattice dispersion, thermal sum at 10 K: +0.203 %
lattice dispersion, thermal sum at 20 K: +0.842 %
log + dispersion, 1/chi at 10 K: -8.90 %
longitudinal energy = 76.0 meV; thermal weight at 20 K = 3.5e-19
two-loop static term / y^2, without its log = 0.129
expansion inputs: sound 5 km/s, bulk modulus 180 GPa,
  Grueneisen 2, electrostriction 1e+10 J m/C^2
thermal strain at 10 K = 2.72e-08; size relative to 1/chi = 2.3e-03
residual gap 5 kB T: F(5)/F(0) = 1.23e-02
```
